# Junction leakage and the p contact in electrochemical etch stops: a numerical check

```python
"""
RESULT UNDER TEST
A floating p-Si region beside a positively biased n layer leaves its active
etching branch when junction leakage at the passivation potential exceeds the
peak current of the exposed p surface. A p contact adds a second current path. With the whole p side at one potential,
the active branch is then kept while
  leakage(Vn-Vp) <= exposed_area*j_peak + (Vp-Vc)/contact_resistance.
Here Vn is the n-layer potential, Vp the potential of the current peak, Vc the
contact supply potential. All are relative to p-Si open circuit in the etchant.
For a thin p layer in a long leaky window, the centre passes the current peak
below the neutral thickness
  t_star = resistivity*half_width^2/K^2, with K an integral defined below.
Units inside the program: V, A, cm, s, K. Surface parameters are rough values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q = const.e
temperature = 333.15
thermal_voltage = const.k * temperature / q
eps_si = 11.7 * const.epsilon_0 / 100.0          # F/cm

# Rough electrochemical values and chosen geometry
V_peak, V_n, V_c = 0.40, 1.00, 0.0
j_peak, j_passive = 1.0e-3, 3.0e-5
shape_power = 8
exposed_area = 10.0
junction_area = math.pi * 5.0**2
capacitance_density = 20e-6

# Rough silicon values at the etching temperature
N_a, N_d = 1.5e15, 5.0e15
mobility_p, mobility_n = 350.0, 1100.0
lifetime = 10e-6
gap = 1.10


def band_density(mass_ratio):
    wave = 2 * math.pi * mass_ratio * const.m_e * const.k * temperature
    return 2 * (wave / const.h**2)**1.5 * 1e-6


N_c, N_v = band_density(1.09), band_density(1.15)
n_i = math.sqrt(N_c * N_v) * math.exp(-gap / (2 * thermal_voltage))
V_built = thermal_voltage * math.log(N_a * N_d / n_i**2)
resistivity = 1 / (q * N_a * mobility_p)


def depletion_width(bias):
    return math.sqrt(2 * eps_si * (V_built + bias) / q * (1/N_a + 1/N_d))


def generation_current(bias, tau=lifetime):
    turn_on = 1 - math.exp(-bias / thermal_voltage)
    return junction_area * q * n_i * depletion_width(bias) / tau * turn_on


def surface_density(V):
    """Model anodic curve: one peak at V_peak, then a passive floor."""
    u = V / V_peak
    shape = u * math.exp((1 - u**shape_power) / shape_power)
    if u <= 1:
        return j_peak * shape
    return j_passive + (j_peak - j_passive) * shape


def leakage(V, shunt, Vn=V_n, tau=lifetime):
    return generation_current(Vn - V, tau) + (Vn - V) / shunt


def net_current(V, shunt, contact=math.inf, Vn=V_n, Vc=V_c,
                area=exposed_area, tau=lifetime):
    return (leakage(V, shunt, Vn, tau) - area * surface_density(V)
            - (V - Vc) / contact)


def settle(shunt, contact=math.inf, start=0.0, Vn=V_n, Vc=V_c,
           area=exposed_area, tau=lifetime):
    """Final p-side potential from the time-dependent charge balance."""
    def rate(_, y):
        return [net_current(y[0], shunt, contact, Vn, Vc, area, tau)
                / (capacitance_density * area)]
    run = solve_ivp(rate, (0, 10), [start], method="LSODA",
                    rtol=1e-7, atol=1e-9)
    assert run.success
    return float(run.y[0, -1])


def all_balances(shunt, contact=math.inf):
    grid = np.linspace(-0.05, V_n - 1e-6, 3001)
    values = [net_current(v, shunt, contact) for v in grid]
    return [brentq(net_current, grid[i], grid[i+1], args=(shunt, contact))
            for i in range(len(grid)-1) if values[i] * values[i+1] < 0]


# The model curve must have its only maximum at the stated potential.
scan = np.linspace(0, 1.2, 4801)
curve = np.array([surface_density(v) for v in scan])
assert abs(scan[np.argmax(curve)] - V_peak) < 3e-4
assert np.all(np.diff(curve[scan <= V_peak]) > 0)
assert np.all(np.diff(curve[scan > V_peak]) <= 1e-15)

# Criterion against time evolution for varied cells, with and without contact.
rng = np.random.default_rng(12)
outcomes = {True: 0, False: 0}
for trial in range(100):
    shunt = math.exp(rng.uniform(math.log(15), math.log(300)))
    contact = (math.inf if trial % 2 == 0 else
               math.exp(rng.uniform(math.log(10), math.log(1000))))
    Vn, Vc = rng.uniform(0.7, 1.5), rng.uniform(-0.1, 0.2)
    area = rng.uniform(3, 20)
    margin = (area * j_peak + (V_peak - Vc) / contact
              - leakage(V_peak, shunt, Vn))
    if abs(margin) < 0.03 * area * j_peak:
        continue                              # slow motion close to threshold
    predicted_active = margin > 0
    final = settle(shunt, contact, Vn=Vn, Vc=Vc, area=area)
    assert (final < V_peak) == predicted_active
    outcomes[predicted_active] += 1
assert min(outcomes.values()) >= 10

# Shunt thresholds: leaving the rising branch, then losing the active state.
peak_current = exposed_area * j_peak
gen_at_peak = generation_current(V_n - V_peak)
shunt_peak = (V_n - V_peak) / (peak_current - gen_at_peak)


def required_conductance(V):
    return ((exposed_area * surface_density(V) - generation_current(V_n - V))
            / (V_n - V))


fold = minimize_scalar(lambda v: -required_conductance(v),
                       bounds=(V_peak, 0.60), method="bounded",
                       options={"xatol": 1e-9})
shunt_fold = 1 / required_conductance(fold.x)
assert settle(1.02 * shunt_peak) < V_peak
assert V_peak < settle(1.01 * shunt_fold) < 0.5
assert settle(0.98 * shunt_fold) > 0.8

# Three-electrode examples and memory of a passive start.
moderate, severe = 200.0, 30.0
V_moderate = settle(moderate)
V_latched = settle(moderate, start=0.95)
V_severe = settle(severe)
moderate_roots = all_balances(moderate)
assert len(moderate_roots) == 3
assert abs(V_moderate - moderate_roots[0]) < 1e-5
assert abs(V_latched - moderate_roots[2]) < 1e-5
assert V_moderate < V_peak < V_latched
assert V_severe > 0.8

# Four-electrode examples.
good_contact, poor_contact = 10.0, 100.0
contact_limit = ((V_peak - V_c)
                 / (leakage(V_peak, severe) - peak_current))
V_good = settle(severe, good_contact)
V_reset = settle(severe, good_contact, start=V_severe)
V_poor = settle(severe, poor_contact)
assert len(all_balances(severe, good_contact)) == 1
assert abs(V_good - V_reset) < 1e-5 and V_good < V_peak < V_poor
assert settle(severe, 0.97 * contact_limit) < V_peak
assert settle(severe, 1.03 * contact_limit) > V_peak
leak_good, leak_float = leakage(V_good, severe), leakage(V_severe, severe)
surface_good = exposed_area * surface_density(V_good)
contact_good = (V_good - V_c) / good_contact
assert abs(leak_good - surface_good - contact_good) < 1e-6
assert leak_good > leak_float

# A junction without a shunt: lifetime at which generation alone is enough.
lifetime_limit = lifetime * gen_at_peak / peak_current
assert settle(math.inf, tau=1.05 * lifetime_limit) < V_peak
assert settle(math.inf, tau=0.95 * lifetime_limit) > V_peak

# Lateral limit in one long leaky window whose rim is held by the contact.
half_width = 0.05
j_window = 3e-3


def excess_integral(V):
    return quad(lambda v: j_window - surface_density(v), V, V_peak,
                epsabs=1e-13, epsrel=1e-9)[0]


def transformed_integrand(s):
    if s < 1e-6:
        return 2 / math.sqrt(2 * (j_window - j_peak))
    return 2 * s / math.sqrt(2 * excess_integral(V_peak - s*s))


K = quad(transformed_integrand, 0, math.sqrt(V_peak - V_good),
         epsrel=1e-8)[0]
t_star = resistivity * half_width**2 / K**2


def centre_potential(thickness, cells=160, dt=2e-4, steps=3000):
    """Relax the lateral charge balance from a uniform active potential."""
    dx = half_width / cells
    coupling = thickness / resistivity / dx**2
    V = np.full(cells, V_good)                 # centre first, rim excluded
    for _ in range(steps):
        left = np.r_[V[1], V[:-1]]            # mirror symmetry at centre
        right = np.r_[V[1:], V_good]
        u = V / V_peak
        shape = u * np.exp((1 - u**shape_power) / shape_power)
        slope_shape = ((1 - u**shape_power) / V_peak
                       * np.exp((1 - u**shape_power) / shape_power))
        amplitude = np.where(u <= 1, j_peak, j_peak - j_passive)
        floor = np.where(u <= 1, 0, j_passive)
        residual = (coupling * (left + right - 2*V)
                    + j_window - floor - amplitude * shape)
        band = np.zeros((3, cells))
        band[0, 1:] = -coupling
        band[0, 1] = -2 * coupling
        band[1] = (capacitance_density / dt + 2*coupling
                   + amplitude * slope_shape)
        band[2, :-1] = -coupling
        change = solve_banded((1, 1), band, residual)
        V = V + change
        if np.max(np.abs(change)) < 1e-11:
            break
    return float(V[0])


centre_thick = centre_potential(10e-4)
centre_above = centre_potential(1.03 * t_star)
centre_below = centre_potential(0.97 * t_star)
assert centre_thick < centre_above < V_peak < centre_below

# Sizes of effects left out or simplified.
bias_good = V_n - V_good
width = depletion_width(bias_good)
p_depletion = width * N_d / (N_a + N_d)
field = 2 * (V_built + bias_good) / width
diffusion_length = math.sqrt(thermal_voltage * mobility_n * lifetime)
diffusion_density = (q * n_i**2 * thermal_voltage * mobility_n
                     / (diffusion_length * N_a))
critical_density = peak_current / junction_area
critical_light = critical_density * 2.0       # 2 eV photons, all collected
wafer_drop = j_peak * resistivity * 0.04
electrolyte_drop = j_peak * 3.0 / 1.0         # 3 cm path, rough 1 S/cm
oxide_charge = 4 * q * (2.2 / 60.08 * const.N_A) * 2e-7
oxide_time = oxide_charge / (leakage(V_peak, severe)/exposed_area - j_peak)
etch_hours = 400.0 / 20.0                     # rough wafer depth and rate
assert generation_current(V_n) < 0.01 * peak_current
assert field < 0.2 * 3e5                      # rough silicon breakdown scale
assert max(wafer_drop, electrolyte_drop) < 0.02 * V_peak


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Temperature", temperature, "K", 5)
show("Peak potential from open circuit", V_peak, "V")
show("n-layer potential", V_n, "V")
show("p-contact supply potential", V_c, "V")
show("Peak surface current density", j_peak*1e3, "mA/cm2")
show("Passive current density", j_passive*1e3, "mA/cm2")
show("Curve shape power", shape_power, "(pure number)")
show("Exposed area", exposed_area, "cm2")
show("Junction area", junction_area, "cm2")
show("Peak surface current", peak_current*1e3, "mA")
show("Critical mean leakage density", critical_density*1e3, "mA/cm2")
show("Shunt at peak threshold", shunt_peak, "ohm")
show("Shunt at loss of active state", shunt_fold, "ohm")
show("Potential at that loss", fold.x, "V")
print(f"Random cells active/past peak: {outcomes[True]}/{outcomes[False]}")
show("Moderate shunt", moderate, "ohm")
show("Its p potential, active start", V_moderate, "V")
show("Its p potential, passive start", V_latched, "V")
show("Severe shunt", severe, "ohm")
show("Its leakage at peak potential", leakage(V_peak, severe)*1e3, "mA")
show("Its floating p potential", V_severe, "V")
show("Its floating leakage", leak_float*1e3, "mA")
show("Contact resistance at peak threshold", contact_limit, "ohm")
show("Good contact resistance", good_contact, "ohm")
show("p potential with good contact", V_good, "V")
show("Leakage with good contact", leak_good*1e3, "mA")
show("Part through p surface", surface_good*1e3, "mA")
show("Part through p contact", contact_good*1e3, "mA")
show("Poor contact resistance", poor_contact, "ohm")
show("p potential with poor contact", V_poor, "V")
show("Acceptor density", N_a, "cm^-3")
show("Donor density", N_d, "cm^-3")
show("p resistivity", resistivity, "ohm cm")
show("Window half-width", half_width*10, "mm")
show("Local window leakage density", j_window*1e3, "mA/cm2")
show("Integral K", K, "V/(A/cm2 V)^0.5")
show("Critical neutral p thickness", t_star*1e4, "um")
show("Centre potential at 10 um", centre_thick, "V")
show("Centre at 1.03 critical thickness", centre_above, "V")
show("Centre at 0.97 critical thickness", centre_below, "V")
show("p-side depletion width", p_depletion*1e4, "um", 3)
show("Generation lifetime", lifetime*1e6, "us")
show("Generation current at peak", gen_at_peak*1e6, "uA", 3)
show("Lifetime at generation threshold", lifetime_limit*1e9, "ns", 3)
show("Diffusion leakage, thick p side", diffusion_density*1e9, "nA/cm2", 2)
show("Light at threshold, 2 eV photons", critical_light*1e3, "mW/cm2", 2)
show("Peak junction field, good contact", field/1e6, "MV/cm", 2)
show("Acceptor/valence-band density", N_a/N_v, "(ratio)", 2)
show("Drop through 0.4 mm wafer", wafer_drop*1e3, "mV", 2)
show("Drop through 3 cm electrolyte", electrolyte_drop*1e3, "mV", 2)
show("Charge for 2 nm oxide", oxide_charge*1e3, "mC/cm2", 2)
show("Time to supply it from excess", oxide_time, "s", 2)
show("Rough time to etch 400 um", etch_hours, "h", 2)
print("PASS")
```

Printed output:

```
Temperature: 333.15 K
Peak potential from open circuit: 0.4 V
n-layer potential: 1 V
p-contact supply potential: 0 V
Peak surface current density: 1 mA/cm2
Passive current density: 0.03 mA/cm2
Curve shape power: 8 (pure number)
Exposed area: 10 cm2
Junction area: 78.54 cm2
Peak surface current: 10 mA
Critical mean leakage density: 0.1273 mA/cm2
Shunt at peak threshold: 60.14 ohm
Shunt at loss of active state: 58.57 ohm
Potential at that loss: 0.4298 V
Random cells active/past peak: 62/38
Moderate shunt: 200 ohm
Its p potential, active start: 0.1508 V
Its p potential, passive start: 0.943 V
Severe shunt: 30 ohm
Its leakage at peak potential: 20.02 mA
Its floating p potential: 0.9911 V
Its floating leakage: 0.3 mA
Contact resistance at peak threshold: 39.9 ohm
Good contact resistance: 10 ohm
p potential with good contact: 0.2064 V
Leakage with good contact: 26.48 mA
Part through p surface: 5.843 mA
Part through p contact: 20.64 mA
Poor contact resistance: 100 ohm
p potential with poor contact: 0.7628 V
Acceptor density: 1.5e+15 cm^-3
Donor density: 5e+15 cm^-3
p resistivity: 11.89 ohm cm
Window half-width: 0.5 mm
Local window leakage density: 3 mA/cm2
Integral K: 13.78 V/(A/cm2 V)^0.5
Critical neutral p thickness: 1.565 um
Centre potential at 10 um: 0.2411 V
Centre at 1.03 critical thickness: 0.3947 V
Centre at 0.97 critical thickness: 0.4057 V
p-side depletion width: 0.947 um
Generation lifetime: 10 us
Generation current at peak: 23.9 uA
Lifetime at generation threshold: 23.9 ns
Diffusion leakage, thick p side: 5.3 nA/cm2
Light at threshold, 2 eV photons: 0.25 mW/cm2
Peak junction field, good contact: 0.022 MV/cm
Acceptor/valence-band density: 4.1e-05 (ratio)
Drop through 0.4 mm wafer: 0.48 mV
Drop through 3 cm electrolyte: 3 mV
Charge for 2 nm oxide: 2.8 mC/cm2
Time to supply it from excess: 2.8 s
Rough time to etch 400 um: 20 h
PASS
```
